\section{Spurious charge transfer between two separated H$_2$ molecules}

\textbf{Problem.} Two identical model H$_2$ molecules, D and A, lie a distance $R=2$ nm apart along a uniform field of strength $F=8$ V/nm. A is displaced from D against the field, so the field drives electrons from D to A. Each molecule has a filled bonding orbital and an empty antibonding orbital, with no continuum. A semilocal functional gives the assumed orbital energies $\varepsilon_H=-10$ eV and $\varepsilon_L=2$ eV for the neutral molecule, and the assumed curvature $C=\partial^2E/\partial N^2=10$ eV on both sides of neutrality. Its energies at integer electron number are taken as exact.

Find the fields at which charge transfer starts, semilocally and exactly, and the semilocal transferred charge and charge-transfer polarisability at the given field.

\textbf{Premises.} The nuclei are fixed, and the molecules interact as point charges. Orbital coupling between them tends to zero, polarisation within each molecule is omitted, and at most one electron is transferred. The elementary charge is $e>0$.

\textbf{Solution.} Let $q$ electrons pass from D to A, with $0\le q\le1$. Since $\partial E/\partial N$ equals the frontier orbital energy (Janak's theorem), the fragment energies relative to neutrality are
\begin{equation}
\Delta E_D=-\varepsilon_H q+\tfrac12Cq^2,\qquad
\Delta E_A=\varepsilon_L q+\tfrac12Cq^2 .
\end{equation}
The charges $+qe$ and $-qe$ attract with energy $-Jq^2$, where
\begin{equation}
J=\frac{e^2}{4\pi\epsilon_0R}=0.720\ \text{eV},
\end{equation}
and their dipole $p=eqR$ along the field contributes $-eFRq$. With $\Delta=\varepsilon_L-\varepsilon_H=12$ eV, the sum is
\begin{equation}
\Delta E(q)=(\Delta-eFR)\,q+(C-J)\,q^2 .
\end{equation}
Here $C>J$, so the energy is convex. The minimum stays at $q=0$ until the initial slope vanishes, at
\begin{equation}
F_{\mathrm{sl}}=\frac{\Delta}{eR}=6\ \text{V/nm}.
\end{equation}
Above this field, as long as $q<1$, setting $d\Delta E/dq=0$ gives
\begin{equation}
q=\frac{eFR-\Delta}{2(C-J)},\qquad
\alpha_{\mathrm{CT}}=\frac{dp}{dF}=\frac{e^2R^2}{2(C-J)} .
\end{equation}
At $F=8$ V/nm the results are $q=0.216$, $p=0.431\,e$\,nm and a polarisability volume $\alpha_{\mathrm{CT}}/(4\pi\epsilon_0)=0.310$ nm$^3$.

For the exact threshold, the integer energies give the ionisation energy $I$ and electron affinity $A$ of each molecule:
\begin{equation}
\begin{aligned}
I&=-\varepsilon_H+\tfrac12C=15\ \text{eV},\\
A&=-\varepsilon_L-\tfrac12C=-7\ \text{eV}.
\end{aligned}
\end{equation}
As the coupling tends to zero, the exact ground state is the lower of the neutral state and the state with one whole electron transferred. The latter has relative energy $I-A-J-eFR$, so the electron jumps at
\begin{equation}
F_{\mathrm{ex}}=\frac{I-A-J}{eR}=\frac{\Delta+C-J}{eR}=10.6\ \text{V/nm}.
\end{equation}

The given field lies between the two thresholds. The exact transferred charge and charge-transfer polarisability are therefore zero there, and the semilocal values are entirely spurious. Inserting $F_{\mathrm{ex}}$ into the semilocal expression for $q$ gives $q=\tfrac12$: the functional has already moved half an electron when the exact system first transfers a whole one.